# Kohn-Sham Conductance of a Symmetric Anderson Junction from the Friedel Sum Rule

A quantum dot with charging energy 2 meV and total level width 0.5 meV, tuned to hold one electron, has a calculated quasiparticle resonance of half-width about 0.034 meV at the Fermi energy. The non-interacting dot that reproduces its occupation has a resonance of half-width 0.25 meV, seven times broader. Yet both conduct 77.48 µS at zero temperature. With the level raised so that the dot holds 0.71 electrons, both conduct 62.7 µS. Two such different spectra agree at the Fermi energy because the scattering phase there is fixed by the occupation.

## The junction and the meaning of the potential

For each spin \(\sigma\), a dot orbital \(d_\sigma\) couples to states \(c_{\alpha k\sigma}\) of two identical leads, \(\alpha=L,R\):

\[
H=\varepsilon_0(n_\uparrow+n_\downarrow)+Un_\uparrow n_\downarrow+\sum_{\alpha k\sigma}\left[\varepsilon_k c^\dagger_{\alpha k\sigma}c_{\alpha k\sigma}+t_kc^\dagger_{\alpha k\sigma}d_\sigma+t_k^*d^\dagger_\sigma c_{\alpha k\sigma}\right].\tag{1}
\]

The Fermi energy is zero, there is no magnetic field, and \(U\ge0\). In a wide band \(\Gamma_\alpha=2\pi\sum_k|t_k|^2\delta(\omega-\varepsilon_k)\) is constant. Symmetric coupling means \(\Gamma_L=\Gamma_R=\Gamma/2\), and \(\Delta=\Gamma/2\) is the half-width of the bare resonance.

The Kohn-Sham (KS) dot has \(U=0\) and a level \(\varepsilon_s\), chosen so that its total occupation \(n=\langle n_\uparrow+n_\downarrow\rangle\) equals that of (1). The potential is thus conjugate to the dot occupation and acts on the dot alone. This restriction matters, as shown further on.

## Current through an interacting dot

Set \(\hbar=1\) and suppress the spin index. Let the leads be decoupled and thermal, with Fermi functions \(f_\alpha\), at a remote time \(t_0\). The equation of motion \(i\dot c_{\alpha k}=\varepsilon_kc_{\alpha k}+t_kd\) has the solution

\[
c_{\alpha k}(t)=c^0_{\alpha k}(t)-it_k\int_{t_0}^t dt'\,e^{-i\varepsilon_k(t-t')}d(t'),\qquad c^0_{\alpha k}(t)=e^{-i\varepsilon_k(t-t_0)}c_{\alpha k}(t_0).\tag{2}
\]

Since \(\sum_k|t_k|^2e^{-i\varepsilon_k\tau}=\Gamma_\alpha\delta(\tau)\), and the delta function at the end of the interval counts half,

\[
\sum_kt_k^*c_{\alpha k}=\sum_kt_k^*c^0_{\alpha k}-\tfrac{i}{2}\Gamma_\alpha d.\tag{3}
\]

The particle rate from lead \(\alpha\) into the dot is \(J_\alpha=-\dot N_\alpha=2\,\mathrm{Im}\sum_kt_k^*\langle d^\dagger c_{\alpha k}\rangle\), from the commutator of \(N_\alpha\) with (1). By (3),

\[
J_\alpha=2\,\mathrm{Im}\sum_kt_k^*\langle d^\dagger c^0_{\alpha k}\rangle-\Gamma_\alpha\langle d^\dagger d\rangle.\tag{4}
\]

For any operator \(X\), a thermal free state obeys \(\langle Xc\rangle=e^{-\beta(\varepsilon-\mu)}\langle cX\rangle\), by moving \(c\) around the trace. Hence \(\langle Xc\rangle=f\langle\{X,c\}\rangle\). Now solve (2) for \(c^0\) and use \(\{d^\dagger(t),c_{\alpha k}(t)\}=0\):

\[
\langle\{d^\dagger(t),c^0_{\alpha k}(t)\}\rangle=it_k\int_{t_0}^tdt'\,e^{-i\varepsilon_k(t-t')}\langle\{d(t'),d^\dagger(t)\}\rangle=t_kG^a(\varepsilon_k),\tag{5}
\]

where \(G^a\) is the advanced Green function. With the spectral function \(A=\mathrm{Im}\,G^a/\pi\), equation (4) becomes

\[
J_\alpha=\Gamma_\alpha\left[\int d\omega\,f_\alpha A-\langle d^\dagger d\rangle\right].\tag{6}
\]

In the steady state \(J_L=-J_R\), so \(J_L=(J_L-J_R)/2\). For equal couplings the unknown occupation cancels, leaving \(J_L=(\Gamma/4)\int d\omega\,(f_L-f_R)A\). Two spins, the charge \(e\) and a restored \(\hbar\) give

\[
I=\frac{e\Gamma}{2\hbar}\int d\omega\,(f_L-f_R)A=\frac{2e}{h}\int d\omega\,(f_L-f_R)\,\pi\Delta A(\omega).\tag{7}
\]

The factor \(f_L-f_R\) is already linear in the voltage, so linear response needs only the equilibrium \(A\). At \(T=0\),

\[
G=\frac{2e^2}{h}\,\pi\Delta A(0).\tag{8}
\]

For unequal couplings, the combination \(J_L=(\Gamma_RJ_L-\Gamma_LJ_R)/\Gamma\) removes the occupation. At fixed \(\Gamma\) it multiplies (8) by \(4\Gamma_L\Gamma_R/\Gamma^2\), for the interacting and the KS dot alike.

## The phase at the Fermi energy

In a wide band the leads contribute \(-i\Delta\) to the retarded self-energy. With \(\Sigma\) the part due to \(U\),

\[
G^r(\omega)=\frac{1}{\omega-\varepsilon_0-\Sigma(\omega)+i\Delta}.\tag{9}
\]

An electron of energy \(\omega>0\) can decay into two electrons and a hole whose positive energies sum to \(\omega\). The available phase space is \(\omega^2/2\). In a Fermi liquid the scattering amplitude stays finite, so \(\mathrm{Im}\,\Sigma(0)=0\) at \(T=0\). This is the first assumption about the ground state. Define

\[
\bar\varepsilon=\varepsilon_0+\Sigma(0),\qquad\cot\delta=\bar\varepsilon/\Delta,\qquad0<\delta<\pi.\tag{10}
\]

Then

\[
\pi\Delta A(0)=\frac{\Delta^2}{\bar\varepsilon^2+\Delta^2}=\sin^2\delta.\tag{11}
\]

## From phase to occupation

On the imaginary axis

\[
G^{-1}(i\omega)=i\omega-\varepsilon_0-\Sigma(i\omega)+i\Delta\,\mathrm{sgn}\,\omega.\tag{12}
\]

The occupation per spin is \(n/2=\int\frac{d\omega}{2\pi}e^{i\omega0^+}G(i\omega)\). The tail \(1/(i\omega)\) contributes \(1/2\) through the convergence factor. The rest follows from \(G(-i\omega)=G(i\omega)^*\):

\[
\frac n2=\frac12+\frac1\pi\int_0^\infty d\omega\,\mathrm{Re}\,G(i\omega).\tag{13}
\]

For \(\omega>0\) the hybridization is constant, so differentiating (12) gives \(\partial_\omega\ln G^{-1}=G(i-\partial_\omega\Sigma)\), or

\[
G=-i\,\partial_\omega\ln G^{-1}-iG\,\partial_\omega\Sigma.\tag{14}
\]

Because \(\mathrm{Re}(-iz)=\mathrm{Im}\,z\),

\[
\frac n2=\frac12+\frac1\pi\left[\arg G^{-1}(i\infty)-\arg G^{-1}(i0^+)\right]+\frac{\mathcal L}{\pi},\qquad\mathcal L=\mathrm{Im}\int_0^\infty d\omega\,G\,\partial_\omega\Sigma.\tag{15}
\]

The branch is unambiguous: \(\mathrm{Im}\,\Sigma(i\omega)\le0\) for \(\omega>0\), so \(G^{-1}(i\omega)\) stays in the upper half-plane. Its argument tends to \(\pi/2\) at infinity. At \(i0^+\) it is the argument of \(-\bar\varepsilon+i\Delta=\Delta(-\cot\delta+i)\), which is \(\pi-\delta\). Therefore

\[
\frac n2=\frac\delta\pi+\frac{\mathcal L}\pi.\tag{16}
\]

It remains to show that \(\mathcal L=0\). The first-order self-energy is constant and drops out. At second order, in imaginary time, \(\Sigma(\tau)=-U^2G(\tau)^2G(-\tau)\). The derivative \(\partial_\omega\Sigma\) corresponds to \(i\tau\Sigma(\tau)\), so

\[
\int\frac{d\omega}{2\pi}\,G\,\partial_\omega\Sigma=-iU^2\int d\tau\,\tau\,G(\tau)^2G(-\tau)^2=0,\tag{17}
\]

because the integrand is odd. Positive times describe intermediate states with an added particle, negative times those with an added hole; the two contributions cancel even when the level is asymmetric.

For the full series, write \(\Sigma\) as the derivative of the sum \(\Phi[G]\) of closed skeleton diagrams, \(\delta\Phi=\int\frac{d\omega}{2\pi}\Sigma\,\delta G\) for a variation of one spin. A frequency shift \(G(i\omega)\to G(i\omega+is)\) multiplies \(G(\tau)\) by \(e^{is\tau}\). At every interaction point one line of this spin enters and one leaves, so the phases cancel and \(\Phi\) is unchanged. To first order in \(s\),

\[
0=\int_{-\infty}^{\infty}d\omega\,\Sigma\,\partial_\omega G=-\int_{-\infty}^{\infty}d\omega\,G\,\partial_\omega\Sigma=-2i\mathcal L.\tag{18}
\]

The integration by parts includes the jump of \(G\) at \(\omega=0\). It leaves no extra term because \(\Sigma\) is continuous there, which again needs \(\mathrm{Im}\,\Sigma(0)=0\). The boundary terms vanish because \(G\to0\) at infinity while \(\Sigma\) tends to a constant. The second assumption enters here: the ground state must be connected continuously to \(U=0\), so that the skeleton series represents it. Then (16) is the Friedel sum rule,

\[
\delta=\frac{\pi n}{2},\qquad G=\frac{2e^2}{h}\sin^2\frac{\pi n}{2}.\tag{19}
\]

## The KS dot

The KS dot is the case \(\Sigma=0\) with level \(\varepsilon_s\). Equations (10), (11) and (16) give

\[
\varepsilon_s=\Delta\cot\frac{\pi n}2,\qquad\frac{G_s}{2e^2/h}=\frac{\Delta^2}{\varepsilon_s^2+\Delta^2}=\sin^2\frac{\pi n}2.\tag{20}
\]

The cotangent decreases monotonically from \(+\infty\) to \(-\infty\) on \(0<n<2\), so \(\varepsilon_s\) exists and is unique. Comparison of (19) and (20) proves \(G_s=G\). It also gives \(\varepsilon_s=\bar\varepsilon\): the Hartree-exchange-correlation potential \(v_{\rm Hxc}=\varepsilon_s-\varepsilon_0\) equals the true self-energy at the Fermi energy, \(\Sigma(0)\), though not at other energies.

For \(\Delta\ll U\) and \(-U<\varepsilon_0<0\), away from the edges of this range, the dot holds nearly one electron. Equation (20) then puts \(\varepsilon_s\) near zero compared with \(\Delta\), so \(v_{\rm Hxc}\approx-\varepsilon_0\). As the gate sweeps this range, the potential climbs from near 0 to near \(U\) while \(n\) hardly moves from one. This steep rise pins the KS level at the Fermi energy and produces the Kondo plateau of conductance.

The restriction to a dot-only potential can now be assessed. The occupation of a lead site involves \(G(i\omega)\) weighted by lead propagators, not merely the integral (13). Equal dot occupations therefore do not guarantee equal lead densities. An exactly diagonalized four-site chain shows this: the dot is an end site, the hopping is 1, \(U=4\), \(\varepsilon_0=-1\), and there are four electrons. Matching the dot occupation of 0.82 leaves a lead site wrong by 0.005 electrons.

A potential correcting every site would extend into the leads and scatter both the even and the odd combination of lead waves. The transmission amplitude is then \((e^{2i\delta_e}-e^{2i\delta_o})/2\), with squared modulus \(\sin^2(\delta_e-\delta_o)\), whereas the displaced charge fixes \(\delta_e+\delta_o\). The proof above does not cover that case.

## A worked dot

Take \(\Gamma=0.5\) meV and \(U=2\) meV. The interacting problem was solved by the numerical renormalization group, on a logarithmically discretized chain of 30 orbitals with a band from −50 to 50 meV. The ground state supplies \(n\).

The phase comes separately, from the lowest particle and hole excitations. Near the Fermi energy \(\Sigma(\omega)\approx\Sigma(0)+(1-1/z)\omega\), so (9) becomes \(z/(\omega-\tilde\varepsilon+i\tilde\Delta)\) with \(\tilde\varepsilon=z\bar\varepsilon\) and \(\tilde\Delta=z\Delta\). Their ratio is still \(\cot\delta\). In the finite chain the levels satisfy \(E-\tilde\varepsilon=\tilde V^2g_0(E)\), where \(g_0\) is the Green function of the first lead site and \(\tilde\Delta=\pi\rho\tilde V^2\), with \(\rho\) that site's smoothed density of states. As \(E\to0\), \(\cot\delta=-g_0(E)/(\pi\rho)\). The sum rule is not used.

For the KS column, \(\varepsilon_s\) was adjusted to give the same \(n\) between tight-binding leads of hopping 500 meV, and the scattering equations were solved.

| \(\varepsilon_0\) (meV) | \(n\) | \(\varepsilon_s\) (meV) | \(G\) from \(\delta\) (µS) | KS \(G\) (µS) |
|---:|---:|---:|---:|---:|
| −1.00 | 1.000 | 0.000 | 77.5 | 77.5 |
| −0.30 | 0.712 | 0.122 | 62.7 | 62.7 |
| 0.00 | 0.481 | 0.265 | 36.6 | 36.5 |
| 0.40 | 0.265 | 0.564 | 12.9 | 12.7 |

In the second row \(\pi n/2=1.118\), so \(\varepsilon_s=0.25\cot1.118=0.1216\) meV. The transmission is \(0.25^2/(0.25^2+0.1216^2)=0.809\), and multiplying by \(2e^2/h=77.48\) µS gives 62.7 µS.

The largest difference between the two roads is 0.002 in transmission, about 1% of the value in the last row. The finite band matters even without interaction: at \(U=0\) and a level of 0.10 meV, the chain gives \(n=0.7571\), a continuous flat band of the same width gives 0.7570, and the tight-binding leads give 0.7577. In that flat band a non-interacting dot with \(n=0.2653\) transmits 0.1665 instead of \(\sin^2(\pi n/2)=0.1638\), a shift of the size seen in the last row. For an infinitely wide band the Bethe-ansatz solution gives \(n=0.711\), 0.481, 0.266 and \(G=62.6\), 36.4, 12.8 µS in the last three rows, so the table represents the wide-band model to about 0.001 in \(n\) and 0.2 µS in \(G\). When the KS dot is placed on the same discretized chain, and its level is readjusted there to give the same \(n\), its lowest particle and hole energies match the interacting ones to within \(10^{-4}\) of their sum.

The potential has to be accurate. The restricted Hartree level \(\varepsilon_0+Un/2\), solved self-consistently at \(\varepsilon_0=-0.30\) meV, gives \(n=0.53\) and 42 µS, one third too low. At \(\varepsilon_0=-U/2\) it gives the right answer because \(n=1\) makes its level zero, as particle-hole symmetry requires. Agreement there says little about an approximate functional.

## Temperature and real dots

At the symmetric point, neighbouring even chain lengths give \(\tilde\Delta=0.037\) and 0.034 meV, against \(\Delta=0.25\) meV. The exact Bethe-ansatz value for a wide band is 0.033 meV, so the longer chain is about 4% too high. This narrow scale controls the response to temperature. Let \(s\) be the collisional half-width of a quasiparticle. For small \(\omega\) and \(s\), \(\pi\Delta A\approx1-\omega^2/\tilde\Delta^2-s/\tilde\Delta\).

The golden rule for a residual interaction \(\tilde U\) between opposite spins, with quasiparticle density \(\tilde\rho=1/(\pi\tilde\Delta)\), gives \(s=\pi\tilde U^2\tilde\rho^3[\omega^2+(\pi kT)^2]/2\); the bracket over two is the thermal phase space. In the Kondo limit the resonance follows the Fermi energy. Raising that energy by \(x\) adds \(\tilde\rho x\) quasiparticles of each spin, which must lift the level by \(\tilde U\tilde\rho x=x\), so \(\tilde U\tilde\rho=1\). Then \(s/\tilde\Delta=[\omega^2+(\pi kT)^2]/(2\tilde\Delta^2)\). The thermal average of \(\omega^2\) is \((\pi kT)^2/3\), and

\[
1-\frac{G(T)}{2e^2/h}\approx\left(\frac13+\frac16+\frac12\right)\frac{(\pi kT)^2}{\tilde\Delta^2}=\pi^2\left(\frac{kT}{\tilde\Delta}\right)^2.\tag{21}
\]

At 20 mK, \(kT=0.00172\) meV and, with \(\tilde\Delta=0.034\) meV, the estimated loss is 2.5%; the shorter chain's 0.037 meV would give 2.1%. The exact width of 0.033 meV gives 2.7%. At this \(U\) the exact \(\tilde U\tilde\rho\) is 0.986 rather than 1, which scales the two collision terms by its square and brings the loss to 2.6%. The KS dot with its zero-temperature potential has only the first term, with \(\Delta\) in place of \(\tilde\Delta\): a loss near 0.02%. The equality of conductances therefore does not extend to finite temperature with that potential.

The chosen energies and temperature are roughly those of a small gate-defined GaAs dot in its Kondo regime. The 50 meV half-band is deliberately larger than the Fermi energy of such a device, which is about 11 meV at an electron density of \(3\times10^{11}\) cm\(^{-2}\). In a band that narrow the sine-squared rule is only approximate: for a non-interacting dot with \(n=0.265\), a flat band of half-width 10 meV gives a transmission of 0.177 instead of 0.164. Real dots need not have equal couplings; at fixed \(\Gamma\), a 60:40 division lowers \(G\) by \(1-4(0.6)(0.4)=4\%\). They also have further orbitals. If the next one lies 2 meV above the Fermi energy (\(U/2\) plus an assumed spacing of 1 meV) and has the same width, treating it as non-interacting gives a background phase \(\arctan(0.25/2)=0.124\). Suppose it couples only to the odd combination of lead waves, so that this phase is subtracted from \(\delta\). (In the even combination the two orbitals would mix through the leads, and their phases would not simply add.) Since \(|\sin^2a-\sin^2b|=|\sin(a+b)\sin(a-b)|\), a phase of this size changes the transmission by at most 0.12. At the symmetric point, where \(\delta=\pi/2\), the change is only \(\sin^2 0.124=0.015\); the bound is approached where \(\delta\) is near \(\pi/4\) or \(3\pi/4\). A quantitative model of the whole gate sweep would therefore have to include that orbital and the phases of both lead combinations.
